# Do free electrons in a metal absorb photons? Drude absorption explained: a program that tests the result

```python
"""
Result under test: electrons with parabolic energy p^2/2m in a uniform field
absorb nothing at nonzero frequency, even when they repel each other.
Absorption appears when impurities, phonons or, for electrons that repel each
other, a non-parabolic band let the current change. For weak short-range impurities and omega*tau >> 1,
  Re sigma = n e^2/(m omega^2 tau) * R(x),   x = hbar*omega/E_F < 1,
  R(x) = ((1+x)^1.5 - (1-x)^1.5)/(3x),
which joins the Drude law sigma = (n e^2 tau/m)/(1 - i omega tau).
Symbols: n electron density, m mass, tau collision time, omega angular
frequency, E_F Fermi energy, sigma conductivity.
Ring models use hbar = m = 1 and circumference 2 pi.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid

hbar, e, m, c = const.hbar, const.e, const.m_e, const.c

# ---------- ring models ----------
points = 21
x_ring = 2 * np.pi * np.arange(points) / points
k_ring = np.arange(points) - points // 2
plane = np.exp(1j * np.outer(x_ring, k_ring)) / np.sqrt(points)
one = np.eye(points)


def bump(x):
    """Smooth periodic potential hill of height 1."""
    return np.exp(2 * (np.cos(x) - 1))


def from_momentum(values):
    """Position-space matrix of a function of momentum."""
    return (plane * values) @ plane.conj().T


def two_electrons(shift, repulsion, impurity, quartic=0.0):
    """Ground energy and finite-frequency share of the optical weight.

    Each momentum is shifted by 'shift'; the band is k^2/2 + quartic*k^4.
    The share is (2/N) sum |J_n0|^2/(E_n-E_0) with N = 2 electrons.
    """
    k = k_ring + shift
    h1 = from_momentum(k**2 / 2 + quartic * k**4)
    h1 = h1 + np.diag(impurity * bump(x_ring))
    j1 = from_momentum(k + 4 * quartic * k**3)
    distance = (x_ring[:, None] - x_ring[None, :]).ravel()
    h2 = np.kron(h1, one) + np.kron(one, h1)
    h2 = h2 + np.diag(repulsion * bump(distance))
    j2 = np.kron(j1, one) + np.kron(one, j1)
    energy, state = np.linalg.eigh(h2)
    amplitude = state[:, 1:].conj().T @ (j2 @ state[:, 0])
    share = np.sum(np.abs(amplitude)**2 / (energy[1:] - energy[0]))
    return energy[0], share


shift = 0.3
share_clean = two_electrons(shift, 2.0, 0.0)[1]
energy_mid, share_impurity = two_electrons(shift, 2.0, 1.0)
share_band = two_electrons(shift, 2.0, 0.0, quartic=0.05)[1]
share_band_free = two_electrons(shift, 0.0, 0.0, quartic=0.05)[1]
assert share_clean < 1e-10
assert share_impurity > 1e-2
assert share_band > 1e-4
assert share_band_free < 1e-10

# Remaining delta-function share from the curvature of the ground energy.
step = 2e-3
energy_up = two_electrons(shift + step, 2.0, 1.0)[0]
energy_down = two_electrons(shift - step, 2.0, 1.0)[0]
delta_share = (energy_up - 2 * energy_mid + energy_down) / step**2 / 2
# Tolerance covers the finite-difference error.
assert abs(delta_share + share_impurity - 1) < 1e-3

# Weak impurity: exact momentum matrix element against V_q q / omega.
strength = 1e-3
h_weak = from_momentum((k_ring + shift)**2 / 2)
h_weak = h_weak + np.diag(strength * bump(x_ring))
level, orbital = np.linalg.eigh(h_weak)
momentum = from_momentum(k_ring + shift)
# Levels in order of energy are mainly k = 0, -1, +1.
exact_element = abs(orbital[:, 2].conj() @ momentum @ orbital[:, 0])
v_q = strength * quad(lambda x: bump(x) * np.cos(x), 0, 2 * np.pi)[0]
v_q /= 2 * np.pi
path_element = v_q * 1 / (level[2] - level[0])
assert abs(exact_element / path_element - 1) < 0.02

# One electron and two phonon modes of wave number +1 and -1.
k_small = np.arange(-4, 5)
raise_k = np.diag(np.ones(8), -1)
lower_n = np.diag(np.sqrt([1.0, 2.0]), 1)
number = np.diag([0.0, 1.0, 2.0])
id_k, id_n = np.eye(9), np.eye(3)


def triple(a, b, d):
    return np.kron(np.kron(a, b), d)


phonon_energy, coupling = 0.3, 0.01
absorb = triple(raise_k, lower_n, id_n) + triple(raise_k.T, id_n, lower_n)
h_phonon = triple(np.diag(k_small**2 / 2), id_n, id_n)
h_phonon = h_phonon + phonon_energy * (
    triple(id_k, number, id_n) + triple(id_k, id_n, number))
h_phonon = h_phonon + coupling * (absorb + absorb.T)
level_p, state_p = np.linalg.eigh(h_phonon)
p_phonon = triple(np.diag(k_small.astype(float)), id_n, id_n)
strengths = (state_p.T @ p_phonon @ state_p[:, 0])**2
photon_ring = 0.5 + phonon_energy
near = np.abs(level_p - level_p[0] - photon_ring) < 0.05
phonon_exact = strengths[near].sum()
phonon_formula = 2 * (coupling / photon_ring)**2
assert abs(phonon_exact / phonon_formula - 1) < 0.02

# ---------- model metal ----------
density, tau, field = 6e28, 10e-15, 1e6
photon = 1.0 * e
omega = photon / hbar
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
v_fermi = hbar * k_fermi / m
e_fermi = hbar**2 * k_fermi**2 / (2 * m)
q_photon = omega / c
omega_plasma = np.sqrt(density * e**2 / (const.epsilon_0 * m))

# Largest energy a photon's momentum can give any electron of the Fermi sea.
k_scan = np.linspace(0, k_fermi, 201)[:, None]
cos_scan = np.linspace(-1, 1, 201)[None, :]
k_after_sq = k_scan**2 + q_photon**2 + 2 * k_scan * q_photon * cos_scan
gain_scan = (hbar**2 * (k_after_sq - k_scan**2) / (2 * m)).max()
gain_formula = hbar * v_fermi * q_photon + (hbar * q_photon)**2 / (2 * m)
assert abs(gain_scan / gain_formula - 1) < 1e-6
assert gain_scan < 0.01 * photon

# Smallest wave-number change that raises an occupied state by the photon
# energy into an empty one.
e_start = np.linspace(e_fermi - photon, e_fermi, 2001)
k_change = (np.sqrt(2 * m * (e_start + photon))
            - np.sqrt(2 * m * e_start)) / hbar
k_needed = k_fermi * (np.sqrt(1 + photon / e_fermi) - 1)
assert abs(k_change.min() / k_needed - 1) < 1e-9


# Golden-rule sum over the Fermi sea with explicit angular averages.
def states(energy):
    """States per energy, volume and spin."""
    return m * np.sqrt(2 * m * energy) / (2 * np.pi**2 * hbar**3)


def golden_sigma(w):
    impurity_strength = hbar / (2 * np.pi * tau * states(e_fermi))
    node, weight = np.polynomial.legendre.leggauss(40)
    angle, angle_weight = np.polynomial.legendre.leggauss(6)
    pair_weight = np.outer(angle_weight, angle_weight) / 4
    total = 0.0
    for t, g in zip(node, weight):
        start = e_fermi + hbar * w * (t - 1) / 2
        end = start + hbar * w
        k1 = np.sqrt(2 * m * start) / hbar
        k2 = np.sqrt(2 * m * end) / hbar
        q_x = k2 * angle[:, None] - k1 * angle[None, :]
        mean_q2 = np.sum(pair_weight * q_x**2)
        total += g * hbar * w / 2 * states(start) * states(end) * mean_q2
    return 2 * np.pi * e**2 * impurity_strength * total / (m**2 * w**3)


def quantum_factor(x):
    return ((1 + x)**1.5 - (1 - x)**1.5) / (3 * x)


def drude_tail(w):
    return density * e**2 / (m * w**2 * tau)


for w in (omega, 3 * omega, 5 * omega):
    predicted = drude_tail(w) * quantum_factor(hbar * w / e_fermi)
    assert abs(golden_sigma(w) / predicted - 1) < 1e-4


# Drude law from free acceleration since the last random collision.
def drude(w, time):
    return density * e**2 * time / m / (1 - 1j * w * time)


wt = omega * tau
age = np.linspace(0, 40, 400001)
in_phase = cumulative_trapezoid(np.cos(wt * age), age, initial=0)
out_phase = cumulative_trapezoid(np.sin(wt * age), age, initial=0)
collision_sigma = trapezoid(np.exp(-age) * (in_phase + 1j * out_phase), age)
sigma_dc = drude(0, tau).real
sigma_photon = drude(omega, tau)
scaled = sigma_photon / sigma_dc
assert abs(collision_sigma.real / scaled.real - 1) < 1e-4
assert abs(collision_sigma.imag / scaled.imag - 1) < 1e-4

# Area under the Drude peak and its part above the photon energy.
full_area = np.pi * density * e**2 / (2 * m)
times = (10e-15, 100e-15, 1000e-15)
above = []
for time in times:
    def peak(y, time=time):
        return drude(y / time, time).real / time
    low = quad(peak, 0, 1)[0] + quad(peak, 1, np.inf)[0]
    assert abs(low / full_area - 1) < 1e-6
    part = quad(lambda s: peak(omega * time * s) * omega * time,
                1, np.inf)[0] / full_area
    assert abs(part / (1 - 2 / np.pi * np.arctan(omega * time)) - 1) < 1e-5
    above.append(part)

# Elastic isotropic collisions in an oscillating field, mass 1, quiver speed 1.
rng = np.random.default_rng(7)
samples = 1000000


def directions():
    vector = rng.normal(size=(samples, 3))
    return vector / np.linalg.norm(vector, axis=1)[:, None]


quiver = np.zeros((samples, 3))
quiver[:, 0] = np.cos(2 * np.pi * rng.random(samples))
drift = 2 * directions()
speed = np.linalg.norm(drift + quiver, axis=1)
new_drift = speed[:, None] * directions() - quiver
gain = 0.5 * np.sum(new_drift**2 - drift**2, axis=1)
gain_ratio = gain.mean() / (2 * 0.25)
# Tolerance is several times the statistical error of the mean.
assert abs(gain_ratio - 1) < 0.02

quiver_energy = e**2 * field**2 / (4 * m * omega**2)
power = 0.5 * sigma_photon.real * field**2
energy_per_collision = power * tau / density
assert abs(energy_per_collision / (2 * quiver_energy) - 1) < 0.01

print("RING MODELS, hbar = m = 1; shares: two repelling electrons; rest: one")
print(f"momentum shift: {shift}")
print(f"absorbing share, parabolic, clean: {share_clean:.1e}")
print(f"absorbing share, with impurity: {share_impurity:.4f}")
print(f"delta share, with impurity: {delta_share:.4f}")
print(f"absorbing share, non-parabolic, clean: {share_band:.5f}")
print(f"same band without repulsion: {share_band_free:.1e}")
print(f"impurity element, exact: {exact_element:.4e}")
print(f"impurity element, V_q q/omega: {path_element:.4e}")
print(f"phonon-assisted |p|^2, exact: {phonon_exact:.4e}")
print(f"phonon-assisted |p|^2, formula: {phonon_formula:.4e}")
print("MODEL METAL")
print(f"electron density: {density:.1e} m^-3")
print(f"collision time: {tau*1e15:.0f} fs")
print(f"photon energy: {photon/e:.2f} eV")
print(f"angular frequency: {omega:.4e} s^-1")
print(f"omega*tau: {wt:.3f}")
print(f"Fermi wave number: {k_fermi:.4e} m^-1")
print(f"Fermi speed: {v_fermi:.4e} m/s")
print(f"Fermi energy: {e_fermi/e:.3f} eV")
print(f"photon wave number: {q_photon:.3e} m^-1")
print(f"least wave-number change needed: {k_needed:.3e} m^-1")
print(f"needed/photon wave number: {k_needed/q_photon:.1f}")
print(f"largest gain by photon momentum: {gain_scan/e*1e3:.3f} meV")
print(f"plasma energy: {hbar*omega_plasma/e:.3f} eV")
print(f"penetration depth c/omega_p: {c/omega_plasma*1e9:.2f} nm")
print(f"inverse depth: {omega_plasma/c:.3e} m^-1")
print(f"dc conductivity: {sigma_dc:.4e} S/m")
print(f"Re sigma at photon energy, Drude: {sigma_photon.real:.4e} S/m")
print(f"Im sigma at photon energy, Drude: {sigma_photon.imag:.4e} S/m")
print(f"Drude tail n e^2/(m w^2 tau): {drude_tail(omega):.4e} S/m")
print(f"x = photon/Fermi energy: {photon/e_fermi:.4f}")
print(f"factor R(x): {quantum_factor(photon/e_fermi):.5f}")
print(f"Re sigma, golden rule: {golden_sigma(omega):.4e} S/m")
print(f"half-axis area: {full_area:.4e} S/(m s)")
for time, part in zip(times, above):
    label = f"tau {time*1e15:.0f} fs:"
    print(f"{label} dc sigma {drude(0, time).real:.3e} S/m")
    print(f"{label} Re sigma at 1 eV {drude(omega, time).real:.3e} S/m")
    print(f"{label} area above 1 eV {100*part:.4f} %")
print(f"field amplitude: {field:.1e} V/m")
print(f"absorbed power density: {power:.3e} W/m^3")
print(f"oscillation energy U: {quiver_energy/e:.3e} eV")
print(f"energy per collision, Drude: {energy_per_collision/e:.3e} eV")
print(f"collisions per absorbed photon, classical count without Pauli blocking: {photon/energy_per_collision:.3e}")
print(f"sampled gain per collision / 2U: {gain_ratio:.4f}")
print("OK")
```

Output:

```
RING MODELS, hbar = m = 1; shares: two repelling electrons; rest: one
momentum shift: 0.3
absorbing share, parabolic, clean: 4.8e-21
absorbing share, with impurity: 0.7844
delta share, with impurity: 0.2155
absorbing share, non-parabolic, clean: 0.00052
same band without repulsion: 1.7e-25
impurity element, exact: 2.6878e-04
impurity element, V_q q/omega: 2.6909e-04
phonon-assisted |p|^2, exact: 3.1256e-04
phonon-assisted |p|^2, formula: 3.1250e-04
MODEL METAL
electron density: 6.0e+28 m^-3
collision time: 10 fs
photon energy: 1.00 eV
angular frequency: 1.5193e+15 s^-1
omega*tau: 15.193
Fermi wave number: 1.2111e+10 m^-1
Fermi speed: 1.4021e+06 m/s
Fermi energy: 5.589 eV
photon wave number: 5.068e+06 m^-1
least wave-number change needed: 1.039e+09 m^-1
needed/photon wave number: 205.0
largest gain by photon momentum: 4.678 meV
plasma energy: 9.096 eV
penetration depth c/omega_p: 21.69 nm
inverse depth: 4.609e+07 m^-1
dc conductivity: 1.6908e+07 S/m
Re sigma at photon energy, Drude: 7.2935e+04 S/m
Im sigma at photon energy, Drude: 1.1081e+06 S/m
Drude tail n e^2/(m w^2 tau): 7.3251e+04 S/m
x = photon/Fermi energy: 0.1789
factor R(x): 0.99866
Re sigma, golden rule: 7.3153e+04 S/m
half-axis area: 2.6558e+21 S/(m s)
tau 10 fs: dc sigma 1.691e+07 S/m
tau 10 fs: Re sigma at 1 eV 7.294e+04 S/m
tau 10 fs: area above 1 eV 4.1843 %
tau 100 fs: dc sigma 1.691e+08 S/m
tau 100 fs: Re sigma at 1 eV 7.325e+03 S/m
tau 100 fs: area above 1 eV 0.4190 %
tau 1000 fs: dc sigma 1.691e+09 S/m
tau 1000 fs: Re sigma at 1 eV 7.325e+02 S/m
tau 1000 fs: area above 1 eV 0.0419 %
field amplitude: 1.0e+06 V/m
absorbed power density: 3.647e+16 W/m^3
oscillation energy U: 1.905e-08 eV
energy per collision, Drude: 3.794e-08 eV
collisions per absorbed photon, classical count without Pauli blocking: 2.636e+07
sampled gain per collision / 2U: 1.0009
OK
```
